# Residual solute in an internally oxidised zone

## The problem

A dilute alloy contains a solute B that binds oxygen more strongly than the host metal does. Oxygen enters through the surface, diffuses inwards and precipitates B as small particles of the oxide BO. The solubility product of the oxide is

\[
K=N_B N_O=1\times10^{-9},
\]

where \(N_B\) and \(N_O\) are the atomic fractions of dissolved solute and dissolved oxygen. The surface is held at \(N_{O,s}=1\times10^{-5}\). The dissolved oxygen falls linearly with the distance \(x\) from the surface and reaches zero at the depth \(L\) of the oxidised zone. Before oxidation the alloy held a solute fraction \(N_{B0}=0.01\).

How much solute remains dissolved at the surface, and how much at \(x=L/2\)?

The product is written without exponents, which means one B atom per O atom in the oxide. "Residual" solute means B still dissolved in the metal. The B atoms in the precipitates have not left the alloy, but they are not counted.

## A tempting solution

At the surface the solubility product gives

\[
N_B(0)=\frac{K}{N_{O,s}}=\frac{10^{-9}}{10^{-5}}=1\times10^{-4}.
\]

At the depth \(L\) the oxygen has run out, so the alloy is still in its original state and \(N_B(L)=0.01\). The oxygen profile is a straight line. The solute profile should then be a straight line too, rising as the oxygen falls, and its value at half-depth is the mean of the end values:

\[
N_B(L/2)=\frac{1\times10^{-4}+1\times10^{-2}}{2}=5.05\times10^{-3}.
\]

By this account half of the solute is still dissolved in the middle of the zone.

## Where it fails

The surface value is right. The half-depth value can be tested against the solubility product, which must hold wherever metal and oxide are in equilibrium. The oxygen fraction there is \(5\times10^{-6}\), so the proposed state has

\[
N_BN_O=(5.05\times10^{-3})(5\times10^{-6})\approx2.5\times10^{-8},
\]

which is 25 times \(K\). Such a metal is strongly supersaturated, and more oxide would form in it.

The faulty step is the transfer of the straight line from oxygen to solute. A diffusing species has a straight steady profile when its flux is the same at every depth, which requires that it is neither consumed nor released on the way. This is nearly true of the oxygen, as shown below, because most of it travels through the zone and is consumed close to the front. It is not true of the solute. Solute and oxygen pass into precipitates one for one throughout the zone, but the amount lost on the way is small beside the large oxygen flux and large beside the small solute flux.

Nor has the solute time to set up a straight profile. With a solute diffusion coefficient \(D_B=1\times10^{-14}\ \mathrm{m^2/s}\) and one hour of exposure, both used in the example below, the diffusion length is

\[
\sqrt{D_Bt}=\sqrt{(10^{-14})(3600)}\ \mathrm{m}=6\times10^{-6}\ \mathrm{m}=6\ \mathrm{\mu m},
\]

while the zone will turn out to be about 71 µm deep. Solute can still diffuse over the shorter distance between neighbouring precipitates. If that distance is much less than 6 µm, the residual solute well behind the front is set locally, by equilibrium with the oxygen at the same depth. Close to the moving front the oxygen changes faster, and the spacing must be smaller still.

## The right solution

### Local equilibrium

Consider a small region at fixed dissolved oxygen \(N_O\). Its solute is divided between a dissolved fraction \(b\) and a precipitated fraction \(N_{B0}-b\). Assume an ideal dilute solution and pure oxide. In units of \(RT\), the chemical potentials are

\[
\mu_B=\mu_B^\circ+\ln b,\qquad
\mu_O=\mu_O^\circ+\ln N_O,\qquad
\mu_{BO}=\mu_{BO}^\circ .
\]

Oxygen is exchanged with the surroundings at fixed potential, so each unit of oxide costs \(\mu_{BO}-\mu_O\). The function to be minimised is

\[
\Omega(b)=b\ln b-b+b\mu_B^\circ+(N_{B0}-b)(\mu_{BO}^\circ-\mu_O).
\]

The derivative of \(b\ln b-b\) is \(\ln b\), hence

\[
\frac{d\Omega}{db}=\ln b+\mu_B^\circ-\mu_{BO}^\circ+\mu_O^\circ+\ln N_O .
\]

Define \(\ln K=\mu_{BO}^\circ-\mu_B^\circ-\mu_O^\circ\). Then

\[
\frac{d\Omega}{db}=\ln\frac{bN_O}{K}.
\]

This vanishes at \(b=K/N_O\). The second derivative, \(1/b\), is positive, so the point is a minimum. The residual solute is

\[
N_B=\frac{K}{N_O}\qquad\text{if}\qquad \frac{K}{N_O}\le N_{B0}.
\]

If \(K/N_O\) exceeds \(N_{B0}\), the derivative is negative for every allowed \(b\). The minimum then lies at the end of the range, \(b=N_{B0}\): all solute stays dissolved and no oxide forms.

### The two values

The straight oxygen profile is

\[
N_O(x)=N_{O,s}\left(1-\frac{x}{L}\right),
\]

and the equilibrium condition turns it into

\[
N_B(x)=\frac{K}{N_{O,s}}\,\frac{1}{1-x/L}.
\]

This is a hyperbola. At the surface

\[
N_B(0)=\frac{10^{-9}}{10^{-5}}=1\times10^{-4}=100\ \text{atomic ppm}.
\]

At half-depth the oxygen fraction is \(5\times10^{-6}\), and

\[
N_B(L/2)=\frac{10^{-9}}{5\times10^{-6}}=2\times10^{-4}=200\ \text{atomic ppm}.
\]

Halving the oxygen doubles the residual solute. Direct numerical minimisation of \(\Omega\) at the two oxygen levels gives \(1.00000\times10^{-4}\) and \(2.00000\times10^{-4}\).

Of the original solute, the share in precipitates is \(1-10^{-4}/10^{-2}=99\,\%\) at the surface and \(1-2\times10^{-4}/10^{-2}=98\,\%\) at half-depth. The zone is almost fully oxidised in both places, although the dissolved remainder differs by a factor of two.

### Where the formula ends

The hyperbola diverges at \(x=L\), but the alloy cannot hold more dissolved solute than it started with. The formula stops where \(N_B=N_{B0}\):

\[
\frac{K}{N_{O,s}(1-x/L)}=N_{B0}
\quad\Longrightarrow\quad
\frac{x}{L}=1-\frac{K}{N_{B0}N_{O,s}}
=1-\frac{10^{-9}}{10^{-7}}=0.99 .
\]

The oxygen fraction at this point is \(K/N_{B0}=1\times10^{-7}\), the least that can form oxide in this alloy. At \(x/L=0.9\), for comparison, \(N_O=10^{-6}\) and \(N_B=10^{-3}\). Most of the rise in residual solute is thus confined to the last tenth of the depth.

One may object that the line should end at \(10^{-7}\) rather than at zero. The oxygen at half-depth is then \((10^{-5}+10^{-7})/2=5.05\times10^{-6}\), and the residual solute is \(1.98\times10^{-4}\), lower by 1 %.

The same formula shows when the question loses its meaning. An alloy with \(N_{B0}<10^{-4}\) forms no oxide even at the surface, and its residual solute is simply \(N_{B0}\).

### Another oxide formula

For an oxide \(\mathrm{BO}_\nu\), each B atom in the precipitate takes up \(\nu\) oxygen atoms. In \(\Omega\) the term \(\mu_O\) becomes \(\nu\mu_O\), and the same minimisation gives \(N_BN_O^{\nu}=K_\nu\). On a linear oxygen profile

\[
\frac{N_B(L/2)}{N_B(0)}=\left(\frac{N_{O,s}}{N_{O,s}/2}\right)^{\nu}=2^{\nu}.
\]

The ratio is 2 for BO, about 2.8 for \(\mathrm{B_2O_3}\) (\(\nu=3/2\)) and 4 for \(\mathrm{BO_2}\). A quoted solubility product can be used only together with the formula to which it belongs.

## Is the oxygen profile really linear?

The problem prescribes the straight line. Whether an alloy would produce it depends on where the oxygen is consumed. Take \(D_O=7\times10^{-10}\ \mathrm{m^2/s}\) for oxygen and an exposure of 3600 s.

Suppose first that all solute is oxidised at a sharp front. The oxygen flux through the zone is \(D_ON_{O,s}/L\), in atomic fraction times velocity. An advance \(dL\) of the front consumes \(N_{B0}\,dL\) of oxygen, one atom per B atom. Hence

\[
N_{B0}\frac{dL}{dt}=\frac{D_ON_{O,s}}{L}.
\]

Multiplying by \(L\) and integrating from \(L=0\) at \(t=0\) gives

\[
L^2=\frac{2D_ON_{O,s}t}{N_{B0}}
=\frac{2(7\times10^{-10})(10^{-5})(3600)}{10^{-2}}\ \mathrm{m^2}
=5.04\times10^{-9}\ \mathrm{m^2},
\]

so \(L=71.0\) µm.

Now drop both the sharp front and the straight line, but keep the solute immobile. Where oxide exists, the precipitated fraction is \(P=N_{B0}-K/N_O\). Conservation of oxygen reads

\[
\frac{\partial}{\partial t}(N_O+P)=D_O\frac{\partial^2N_O}{\partial x^2}.
\]

Since \(\partial P/\partial t=(K/N_O^2)\,\partial N_O/\partial t\), this becomes

\[
\left(1+\frac{K}{N_O^2}\right)\frac{\partial N_O}{\partial t}
=D_O\frac{\partial^2N_O}{\partial x^2}.
\]

The second term in the bracket describes precipitation that continues behind the front: as the oxygen at a given place rises, more solute must leave solution.

Let \(L(t)\) now stand for the sharp-front length just found, and seek a profile that depends on \(s=x/L(t)\) alone, with \(y=N_O/N_{O,s}\). Because \(L\propto\sqrt t\), we have \(\partial s/\partial t=-s/(2t)\). Primes denote derivatives with respect to \(s\). Multiplying the equation by \(L^2/(D_ON_{O,s})\) and using \(L^2/(2D_Ot)=N_{O,s}/N_{B0}\) gives

\[
y''=-\varepsilon s\left(1+\frac{\kappa}{y^2}\right)y',
\qquad
\varepsilon=\frac{N_{O,s}}{N_{B0}}=10^{-3},
\qquad
\kappa=\frac{K}{N_{O,s}^2}=10 .
\]

The bending relative to the slope, \(|y''/y'|\), is \(s\) times the factor \(\varepsilon(1+\kappa/y^2)\). Since \(s\) runs from zero at the surface to about 1.1 where oxide first forms, the factor shows where the bending can be strong. It is 0.011 at the surface, 0.041 where \(y=0.5\), and about 100 where oxide first forms, at \(y=0.01\). The profile is therefore nearly straight over most of the zone and bends sharply near its inner edge.

Ahead of the oxide \(P=0\), and the equation is the same without the \(\kappa\) term. At the boundary \(y\) and \(y'\) are continuous, because \(P\) starts from zero there and no finite amount of oxygen is consumed at a single point. The other conditions are \(y=1\) at the surface and \(y\to0\) far inside.

With the solute immobile, the numerical solution has oxide appearing first at 78.6 µm and half of the solute precipitated at 72.4 µm. The front is thus several micrometres wide. Taking 72.4 µm as the depth of the zone, the oxygen fraction at half of it is \(4.975\times10^{-6}\), and the residual solute is \(2.01\times10^{-4}\). This is 0.5 % above the answer for the straight line. The difference depends on what is called the depth of the zone. If the depth is measured to the first oxide, at 78.6 µm, the residual solute at half of it is \(2.20\times10^{-4}\), or 10 % above the straight-line answer.

The sign of the difference can be followed. At 72.4 µm the oxygen is not zero: half the solute remains, so \(N_O=10^{-9}/(5\times10^{-3})=2\times10^{-7}\), or \(y=0.02\). A straight line from \(y=1\) to this point would pass through 0.51 at half-depth. But \(y'\) is negative, so \(y''\) is positive and the true curve sags below the line. It passes through 0.4975. The sag slightly outweighs the raised end point.

This agreement depends on two small ratios. The surface oxygen must be much less than the initial solute, \(N_{O,s}\ll N_{B0}\), so that the front moves slowly compared with oxygen diffusion. The residual solute at the surface must also be much less than the initial solute, \(K/N_{O,s}\ll N_{B0}\), so that most precipitation occurs near the front. Here the ratios are 0.001 and 0.01.

## What solute diffusion changes

Solute ahead of the zone can diffuse towards the front and precipitate there. For comparison, take an idealised sharp front at \(L\) that holds the dissolved solute near zero. With

\[
z=\frac{x}{2\sqrt{D_Bt}},\qquad
u=\frac{L}{2\sqrt{D_Bt}}=\frac{71.0}{2\times6}\approx5.92,
\]

the solution of the diffusion equation ahead of the front is

\[
N_B=N_{B0}\left[1-\frac{\operatorname{erfc}z}{\operatorname{erfc}u}\right].
\]

It is zero at \(z=u\) and tends to \(N_{B0}\) far inside. The solute missing ahead of the front has been added to the zone. Divided by the original content \(N_{B0}L\), the content of the zone is

\[
\alpha=1+\frac{1}{u\operatorname{erfc}u}\int_u^\infty\operatorname{erfc}z\,dz .
\]

Integration by parts gives \(\int_u^\infty\operatorname{erfc}z\,dz=e^{-u^2}/\sqrt\pi-u\operatorname{erfc}u\). The last term cancels the 1, leaving

\[
\alpha=\frac{e^{-u^2}}{\sqrt\pi\,u\operatorname{erfc}u}\approx1.014 .
\]

With this idealised front the zone gains about 1.4 % of solute, all of it precipitated. Replacing \(N_{B0}\) by \(\alpha N_{B0}\) in the depth law then shortens \(L\) by about 0.7 %.

In local equilibrium the front has a finite width, and the solute that enriches the zone comes from within that width, not from beyond the first oxide. Where oxide first forms, \(N_BN_O=K\), and just ahead of it the product must not exceed \(K\). Going inwards, the dissolved solute can therefore rise by no larger a fraction per unit length than the oxygen falls. Ahead of the oxide the oxygen falls over a length of about \(\sqrt{\pi D_Ot}=2.8\) mm, whereas the solute returns to \(N_{B0}\) within a few micrometres. The dissolved solute at the first oxide is thus within 1 % of \(N_{B0}\), and very little is drawn from beyond it. Within the front, however, the dissolved solute falls steeply towards the surface side. It diffuses down this gradient, precipitates and is left behind as the front moves on. Subtracting the balances of oxygen and solute removes \(P\) and gives \(\partial(N_O-N_B)/\partial t=D_O\,\partial^2N_O/\partial x^2-D_B\,\partial^2N_B/\partial x^2\), with \(N_B=K/N_O\) where oxide exists. Its similarity solution has a total solute content about 1.3 % above \(N_{B0}\) at half-depth, close to the idealised value, balanced by a deficit inside the front. The front also becomes wider: oxide first appears at about 84 µm instead of 78.6 µm, while half of the solute is precipitated at about 71.8 µm. The residual solute at half of these depths is \(2.42\times10^{-4}\) and \(2.00\times10^{-4}\).

Inside the zone, dissolved solute diffuses towards the surface, where its fraction is lower. Differentiating \(N_B=K/N_O\) gives \(|dN_B/dx|=(K/N_O^2)|dN_O/dx|\), so at half-depth the ratio of solute flux to oxygen flux is

\[
\frac{D_B}{D_O}\frac{K}{N_O^2}
=\frac{10^{-14}}{7\times10^{-10}}\times40
\approx6\times10^{-4}.
\]

Solute transport there hardly disturbs the oxygen profile. While local equilibrium holds, it changes the amount of precipitate and leaves the relation \(N_B=K/N_O\) intact.

## Reading the numbers for a real alloy

The diffusion coefficients and the temperature, 1100 K, are rough values in the regime of dilute copper-base alloys undergoing internal oxidation. The solubility product is the one given in the problem and belongs to no particular solute. If the standard potentials of the dissolved solute and oxygen are unchanged, a more stable oxide has a smaller \(K\). A solute that the host metal holds more strongly has a larger one. For the same formula and surface oxygen, the residual solute is proportional to \(K\) wherever oxide forms. The surface is assumed to carry no continuous oxide layer. Grain boundaries, a barrier to nucleation and interactions between dissolved atoms are left out and have not been sized. Two other effects act directly on \(K\). With the rough values used below, each is larger than the error of the linear profile at half-depth, if the zone is taken to end where half of the solute has precipitated.

The first is the curvature of small precipitates. A sphere of radius \(r\) made of \(n\) formula units of volume \(V\) has \(nV=4\pi r^3/3\) and surface energy \(E=4\pi r^2\gamma\). Thus \(dn=4\pi r^2\,dr/V\) and \(dE=8\pi r\gamma\,dr\), so one added unit costs

\[
\frac{dE}{dn}=\frac{2\gamma V}{r}.
\]

This raises \(\mu_{BO}\) and multiplies \(K\) by \(\exp(2\gamma V/rk_BT)\). For the rough values \(\gamma=1\ \mathrm{J/m^2}\), \(V=0.02\ \mathrm{nm^3}\) and \(r=20\) nm, the factor is 1.14. At the same dissolved oxygen, the two answers become about 114 and 228 atomic ppm.

The second is temperature. With a dissolution enthalpy \(H\) per formula unit, \(d\ln K/dT=H/(k_BT^2)\). Integrating at constant \(H\) gives

\[
\frac{K(T+\Delta T)}{K(T)}
=\exp\left[\frac{H}{k_B}\left(\frac1T-\frac1{T+\Delta T}\right)\right].
\]

For a rough \(H=2\) eV, an alloy 10 K hotter than assumed has \(K\) larger by a factor of 1.21. With the surface oxygen fraction held fixed, the residual solute becomes about 121 and 242 atomic ppm. In an experiment at fixed gas pressure, the surface oxygen may change as well, and that change must be included separately.

The values 100 and 200 atomic ppm follow from the stated data. For a real alloy with these rough parameters they are estimates, uncertain by some tens of per cent from these two effects alone. The ratio of two is less sensitive: a common factor in \(K\) cancels from it. It changes if the precipitate size or the temperature varies with depth, or if the oxygen profile is not straight. The numerical output below lists the inputs and the main corrections.

## Calculated quantities

```
INPUTS (fractions are atomic fractions)
solubility product K             : 1.0e-09
surface oxygen fraction          : 1.0e-05
initial solute fraction          : 1.0e-02
oxygen diffusion coefficient     : 7.0e-10 m^2/s
solute diffusion coefficient     : 1.0e-14 m^2/s
temperature                      : 1100 K
exposure time                    : 3600 s
LINEAR PROFILE
oxygen fraction at half-depth    : 5.00e-06
residual solute, surface         : 1.000e-04
  the same                       : 100.0 atomic ppm
residual solute, half-depth      : 2.000e-04
  the same                       : 200.0 atomic ppm
surface, by minimisation         : 1.00000e-04
half-depth, by minimisation      : 2.00000e-04
precipitated share, surface      : 99.0 %
precipitated share, half-depth   : 98.0 %
oxygen where oxide first forms   : 1.00e-07
law K/N_O ends at x/L            : 0.9900
half-depth oxygen, shifted end   : 5.050e-06
half-depth solute, shifted end   : 1.980e-04
FULL OXYGEN BALANCE
sharp-front depth L              : 71.0 um
depth with half precipitated     : 72.4 um
depth where oxide first appears  : 78.6 um
oxygen at half-depth             : 4.975e-06
residual solute at half-depth    : 2.010e-04
change from the linear answer    : +0.50 %
NEGLECTED EFFECTS
front parameter u                : 5.916
solute enrichment factor         : 1.0139
solute/oxygen flux, half-depth   : 5.71e-04
oxide surface energy             : 1.0 J/m^2
volume per BO unit               : 0.020 nm^3
precipitate radius               : 20 nm
curvature factor on K            : 1.141
dissolution enthalpy             : 2.0 eV
temperature error                : 10 K
temperature factor on K          : 1.209
```
